# Image screening of a core level in SiO2 near silicon

## 1. A hole in front of a perfect conductor

Let silicon dioxide fill the half-space $z>0$, and let a perfect conductor fill $z<0$. Photoemission from a core level leaves a hole of charge $+e$ at distance $d$ from the boundary. The potential must be constant on the plane $z=0$. A charge $-e$ at $z=-d$ achieves this: the potentials of the two charges cancel at every point of the plane.

Write $C=e^2/(4\pi\varepsilon_0)=1.440$ eV nm, and let $\epsilon_{ox}$ be the relative permittivity of the oxide. The image lies $2d$ from the hole and attracts it with force $C/[\epsilon_{ox}(2d)^2]$. Pulling the hole away to infinity costs the work

$$
\int_d^\infty \frac{C}{4\epsilon_{ox}z^2}\,dz=\frac{C}{4\epsilon_{ox}d}.
$$

The energy of the hole at $d$ is therefore lower by this amount than deep in the oxide. It is half of $C/(2\epsilon_{ox}d)$, the attraction energy of two fixed charges $2d$ apart, because the image retreats as the hole does.

With $\epsilon_{ox}=2.1$ and $d=0.5$ nm the lowering is $1.440/(4\times2.1\times0.5)=0.343$ eV. Silicon screens less completely than a conductor, so its effect must be smaller.

**What is compared.** The binding energy is the energy with the hole minus the energy before ionization, with the photoelectron far away. Lowering the final state lowers the binding energy. Let $L(d)$ be the reduction relative to the same level deep in a thick oxide, positive when binding falls. The chemical surroundings and the initial electrostatic potential are held equal at the two positions. The relaxation of the oxide close around the hole is then common to both and cancels, which leaves the response of the boundary.

## 2. Silicon: the leading term

Resolve the hole's potential into waves along the plane. With $\rho$ the in-plane distance and $J_0$ the Bessel function,

$$
\frac{1}{\sqrt{\rho^2+(z-d)^2}}=\int_0^\infty dk\,J_0(k\rho)\,e^{-k|z-d|}.
$$

For each $k$, Laplace's equation allows $e^{kz}$ and $e^{-kz}$. Between the boundary and the hole the source wave grows as $e^{kz}$. Call its amplitude at the boundary $I$, and that of the returned wave $e^{-kz}$ $A$. In silicon the potential must decay downwards, so it is $Te^{kz}$. Continuity of the potential and of the normal displacement gives

$$
I+A=T,\qquad \epsilon_{ox}(I-A)=\epsilon_sT .
$$

Here $\epsilon_s$ is the permittivity that silicon presents at its surface. Eliminating $T$ gives $\epsilon_{ox}(I-A)=\epsilon_s(I+A)$, so

$$
r_1=\frac AI=\frac{\epsilon_{ox}-\epsilon_s}{\epsilon_{ox}+\epsilon_s}.
$$

The source amplitude at the boundary is $e^{-kd}$, and the returned wave decays by another $e^{-kd}$ on its way to the hole. The returned potential at the hole, multiplied by $e$, is thus $(C/\epsilon_{ox})\int dk\,r_1e^{-2kd}$.

If the hole's charge is built up as $\lambda e$, the returned potential is proportional to $\lambda$. The energy acquires the factor $\int_0^1\lambda\,d\lambda=1/2$, the same half as in the mechanical calculation. Hence

$$
L(d)=-\frac{C}{2\epsilon_{ox}}\int_0^\infty dk\,r_1(k)e^{-2kd}. \tag{1}
$$

For a local medium $\epsilon_s=\epsilon_{Si}$ at every $k$. Then $r_1=-\beta$, and since $\int_0^\infty e^{-2kd}dk=1/(2d)$,

$$
L_0(d)=\frac{C\beta}{4\epsilon_{ox}d},\qquad
\beta=\frac{\epsilon_{Si}-\epsilon_{ox}}{\epsilon_{Si}+\epsilon_{ox}}. \tag{2}
$$

The conductor is recovered as $\epsilon_{Si}\to\infty$, and equal permittivities give no shift.

For $\epsilon_{Si}=11.7$, $\beta=9.6/13.8=0.696$, and

$$
L_0(0.5\ \mathrm{nm})=0.343\times0.696=0.24\ \mathrm{eV}.
$$

The interaction with the image is 0.48 eV, of which half is spent in polarizing the media. The reduction is 0.12 eV at 1 nm and 0.06 eV at 2 nm.

The hole need not be a point. A spherical charge that does not touch the boundary has the field of a point charge there, so it produces the same returned potential. That potential obeys Laplace's equation throughout the oxide, so its average over any sphere in the oxide equals its value at the centre. The energy is unchanged. This argument fails when the charge overlaps the boundary.

## 3. Why the optical permittivity of the oxide

The value 2.1 describes electrons that respond while the nuclei stay in place. With the nuclei relaxed the oxide has a static permittivity of about 3.9, and equation (2) would give 0.09 eV. The choice therefore matters, and one oscillator explains it.

Let a mode of quantum $\hbar\omega$ be in its ground state before ionization, and let the hole suddenly add a linear coupling of strength $g$:

$$
H=\hbar\omega a^\dagger a+g(a+a^\dagger).
$$

Set $b=a+g/\hbar\omega$. Multiplying out $\hbar\omega b^\dagger b$ reproduces $H$ plus $g^2/\hbar\omega$, so

$$
H=\hbar\omega b^\dagger b-S\hbar\omega,\qquad S=(g/\hbar\omega)^2 .
$$

The initial state satisfies $a|0\rangle=0$, hence $b|0\rangle=(g/\hbar\omega)|0\rangle$. It is a coherent state of the new oscillator, and its weights are $e^{-S}S^n/n!$. The spectral lines lie at $(n-S)\hbar\omega$. The lowest lies at the relaxed energy $-S\hbar\omega$ and has weight $e^{-S}$. Since the mean of $n$ is $S$, the mean of all the lines lies at zero, the unrelaxed energy. Their standard deviation is $\sqrt S\,\hbar\omega$.

For the electrons take a rough mode energy of 10 eV. The interface relaxation of 0.24 eV gives $S=0.024$, so this coupling leaves 98% of the weight in the lowest line. Its satellite is 10 eV away and is not counted as part of the main line. The main line therefore shows the relaxed electronic energy.

For the lattice, treat the hole as a sphere of radius $a_h=0.15$ nm. The field energy outside such a sphere in a medium of permittivity $\epsilon$ is $C/(2a_h\epsilon)$. Letting the nuclei relax lowers it by

$$
\frac{C}{2a_h}\left(\frac1{2.1}-\frac1{3.9}\right)\approx1.05\ \mathrm{eV}.
$$

With a rough phonon energy of 0.14 eV, $S\approx7.5$. The zero-phonon line has weight of about $5\times10^{-4}$, and the phonon lines merge into a band of standard deviation about 0.4 eV. The mean of this band lies at the energy with frozen nuclei, which is why 2.1 is used. The estimate thus concerns the centroid of a band broader than the shift itself.

## 4. The first correction: silicon screens over a finite depth

Equation (2) lets silicon place its screening charge on a mathematical plane. Real valence electrons cannot screen variations that are too short. A bulk permittivity $\epsilon(q)$, falling with wavenumber $q$, expresses this, but a rule is needed to obtain the surface quantity $\epsilon_s(k)$ from it.

Assume that electrons reflect specularly at the surface. Silicon can then be continued symmetrically into $z>0$ and treated as an infinite crystal. Let the potential on the plane be $\phi_0$. By the definition of $\epsilon_s$, the normal displacement just below the plane is $-\varepsilon_0\epsilon_sk\phi_0$. By symmetry it is $+\varepsilon_0\epsilon_sk\phi_0$ just above. The jump is that of a sheet of charge $2\varepsilon_0\epsilon_sk\phi_0$. In the infinite crystal each Fourier component of the potential is this charge divided by $\varepsilon_0q^2\epsilon(q)$, with $q^2=k^2+q_z^2$. Summing the components at $z=0$ gives

$$
\phi_0=\int_{-\infty}^{\infty}\frac{dq_z}{2\pi}\,\frac{2\epsilon_sk\phi_0}{q^2\epsilon(q)}
\quad\Rightarrow\quad
\frac1{\epsilon_s(k)}=\frac{2k}{\pi}\int_0^\infty\frac{dq_z}{q^2\epsilon(q)}. \tag{3}
$$

For constant $\epsilon$ the integral is $\pi/(2k\epsilon)$, and $\epsilon_s=\epsilon$ as required.

**A model permittivity.** Use the interpolation

$$
\frac1{\epsilon(q)-1}=\frac1{\epsilon_{Si}-1}+aq^2+bq^4,\qquad
a=\frac1{q_{TF}^2},\quad b=\left(\frac{\hbar}{2m\omega_p}\right)^2 .
$$

The first term gives the long-wave value. The second is Thomas–Fermi screening. The third is the response of nearly free electrons, $\epsilon-1=\omega_p^2/\omega_q^2$ with $\hbar\omega_q=\hbar^2q^2/2m$. The plasma frequency $\omega_p$ and $q_{TF}$ follow from the valence density, 32 electrons in a cube of side 0.5431 nm. This gives $q_{TF}=20.86$ nm$^{-1}$ and $a=2.30\times10^{-3}$ nm$^2$.

The same density gives $\hbar\omega_p=16.6$ eV. With $\hbar^2/2m=0.0381$ eV nm$^2$, $\sqrt b=0.0381/16.6\approx2.3\times10^{-3}$ nm$^2$ and $b\approx5.3\times10^{-6}$ nm$^4$.

**Expansion at small $k$.** The factor $e^{-2kd}$ in (1) selects $k\sim1/(2d)$, so large distance means small $k$. Put $A_0=1+1/(\epsilon_{Si}-1)=\epsilon_{Si}/(\epsilon_{Si}-1)$. Since $1/\epsilon=1-1/[1+1/(\epsilon-1)]$,

$$
\frac1{\epsilon(q)}-\frac1{\epsilon_{Si}}
=\frac1{A_0}-\frac1{A_0+aq^2+bq^4}
=\frac{aq^2+bq^4}{A_0(A_0+aq^2+bq^4)} .
$$

Dividing by $q^2$ leaves a smooth function of $q^2=k^2+q_z^2$. Its integral over $q_z$ therefore starts with a constant, followed by a term in $k^2$. Inserted in (3), this gives

$$
\frac1{\epsilon_s(k)}=\frac1{\epsilon_{Si}}+\Lambda k+O(k^3),\qquad
\Lambda=\frac{2}{\pi A_0}\int_0^\infty\frac{a+bq^2}{A_0+aq^2+bq^4}\,dq .
$$

To evaluate $\Lambda$, set $q=px$ with $p=(A_0/b)^{1/4}$. The denominator becomes $A_0(1+cx^2+x^4)$, with $c=a/\sqrt{A_0b}$. Define $J=\int_0^\infty dx/(1+cx^2+x^4)$. The replacement $x\to1/x$ shows that the integral with $x^2$ in the numerator is also $J$. Add the two, divide numerator and denominator by $x^2$, and put $y=x-1/x$:

$$
2J=\int_0^\infty\frac{(1+x^{-2})\,dx}{(x-1/x)^2+2+c}
=\int_{-\infty}^{\infty}\frac{dy}{y^2+2+c}=\frac{\pi}{\sqrt{2+c}} .
$$

The integral in $\Lambda$ is $(pJ/A_0)(a+bp^2)$, and $bp^2=\sqrt{A_0b}$. Also $p/\sqrt{2+c}=\sqrt{A_0}/\sqrt{a+2\sqrt{A_0b}}$. Therefore

$$
\Lambda=\frac{a+\sqrt{A_0b}}{A_0^{3/2}\sqrt{a+2\sqrt{A_0b}}} .
$$

With $A_0=11.7/10.7=1.093$ and $\sqrt{A_0b}=2.40\times10^{-3}$ nm$^2$,

$$
\Lambda=\frac{4.70\times10^{-3}}{1.143\times0.0843}\ \mathrm{nm}\approx0.049\ \mathrm{nm}.
$$

At $k=1$ nm$^{-1}$, the wavenumber $1/(2d)$ for $d=0.5$ nm, the expansion gives $\epsilon_s=1/(0.0855+0.049)\approx7.4$. Numerical quadrature of (3) gives 7.45. Although the bulk $\epsilon(q)$ is still 11.4 at $q=1$ nm$^{-1}$, the surface value is much lower, because (3) includes all $q_z$ and hence short waves.

**Effect on the binding energy.** In terms of $x=\epsilon_{ox}/\epsilon_s$, $-r_1=(1-x)/(1+x)$. Let $x_0=\epsilon_{ox}/\epsilon_{Si}$, so that $x-x_0=\epsilon_{ox}\Lambda k$ to the order needed. The first and second derivatives of $(1-x)/(1+x)$ are $-2/(1+x)^2$ and $4/(1+x)^3$. Thus

$$
-r_1=\beta-\frac{2\epsilon_{ox}\Lambda k}{(1+x_0)^2}
+\frac{2(\epsilon_{ox}\Lambda k)^2}{(1+x_0)^3}+O(k^3).
$$

Insert this in (1), with $\int ke^{-2kd}dk=1/(4d^2)$ and $\int k^2e^{-2kd}dk=1/(4d^3)$, and divide by the leading integral $\beta/(2d)$:

$$
L(d)=L_0(d)\left[1-\frac{\ell}{d}+\frac{m_2}{d^2}+O(d^{-3})\right], \tag{4}
$$

$$
\ell=\frac{\epsilon_{ox}\Lambda}{\beta(1+x_0)^2}
=\frac{\epsilon_{ox}\epsilon_{Si}^2}{\epsilon_{Si}^2-\epsilon_{ox}^2}\Lambda,\qquad
m_2=\frac{(\epsilon_{ox}\Lambda)^2}{\beta(1+x_0)^3}.
$$

The second form of $\ell$ uses $\beta(\epsilon_{Si}+\epsilon_{ox})^2=\epsilon_{Si}^2-\epsilon_{ox}^2$. Numerically $\ell\approx2.17\times0.049\approx0.106$ nm and $m_2\approx0.009$ nm$^2$.

To first order, $(1-\ell/d)/d=1/(d+\ell)$. The hole sees the same reflection strength $\beta$, but from a plane about 0.1 nm inside the silicon. This plane describes the strength of the returned potential and is not the position of the charge: in a uniform field the screening charge in silicon has a mean depth of only about 0.05 nm in this model.

Equation (1) can also be integrated numerically with the full $\epsilon_s(k)$. Doubling the number of angular quadrature points in (3) from 200 to 400 changes the energy at 0.5 nm by $2\times10^{-9}$ eV. The fraction of $L_0$ lost compares with (4) as follows.

| $d$ | $\ell/d$ | $\ell/d-m_2/d^2$ | full integral |
|---|---|---|---|
| 0.5 nm | 21.2% | 17.5% | 18.2% |
| 2 nm | 5.3% | 5.1% | 5.1% |

At 2 nm the first correction suffices. At 0.5 nm it overstates the loss by about three percentage points. The next term overcorrects slightly and leaves the loss understated by less than one point. The full integral at 0.5 nm gives 0.195 eV. Within this model, the estimate of 0.24 eV is thus too large by about 0.04 eV. The figures depend on the chosen $\epsilon(q)$, which is not fitted to silicon: multiplying $a$ by 1.56 gives 0.189 eV and $\ell\approx0.12$ nm, and dropping the $b$ term gives 0.201 eV and $\ell\approx0.09$ nm. The expansion fails when $d$ is comparable with $\ell$, and the divergence of (2) at $d=0$ has no physical meaning.

## 5. A second boundary: the thin oxide film

Let the oxide end in vacuum at $z=t$. This surface reflects with

$$
r_2=\frac{\epsilon_{ox}-1}{\epsilon_{ox}+1}=\frac{1.1}{3.1}=0.355 .
$$

Its sign is opposite to that of $r_1$: vacuum screens less than oxide and repels the hole.

Let the returned waves in the film be $Ae^{-kz}$ and $Be^{k(z-t)}$. Each is the reflection of everything that reaches its boundary:

$$
A=r_1(e^{-kd}+Be^{-kt}),\qquad B=r_2(e^{-k(t-d)}+Ae^{-kt}).
$$

Solving the pair and evaluating $Ae^{-kd}+Be^{-k(t-d)}$ at the hole gives

$$
R(k)=\frac{r_1e^{-2kd}+r_2e^{-2k(t-d)}+2r_1r_2e^{-2kt}}{1-r_1r_2e^{-2kt}},
$$

which replaces $r_1e^{-2kd}$ in (1). Subtract the thick-oxide term. The numerator of the difference is $r_2e^{-2kt}(e^{2kd}+2r_1+r_1^2e^{-2kd})$, a perfect square, so

$$
L(d,t)-L(d)=-\frac{Cr_2}{2\epsilon_{ox}}\int_0^\infty dk\,
\frac{e^{-2kt}\,(e^{kd}+r_1e^{-kd})^2}{1-r_1r_2e^{-2kt}} . \tag{5}
$$

The numerator is a square and $|r_1r_2|<1$, so the integrand is never negative whatever the sign of $r_1$, and $r_2>0$. In this model the vacuum surface therefore reduces $L$ at every depth.

For $t\gg d$ and constant $r_1=-\beta$, the square tends to $(1+r_1)^2$. Putting $u=e^{-2kt}$, so that $dk=-du/(2tu)$, leaves $\int_0^1du/(1-r_1r_2u)=-\ln(1-r_1r_2)/(r_1r_2)$, and

$$
L(d,t)-L_0(d)\simeq\frac{C}{4\epsilon_{ox}t}\,\frac{(1+r_1)^2}{r_1}\ln(1-r_1r_2).
$$

For $t=2$ nm this is $0.0857\times(-0.133)\times0.221\approx-0.003$ eV. The factor $(1+r_1)^2\approx0.09$ makes it small: seen from far away, the image cancels about 70% of the hole's charge, and the remaining 30% enters squared.

Numerical integration with the film formula at $d=0.5$ nm gives $L=0.229$ eV, a change of $-0.009$ eV. The limit is poor here because $e^{kd}+r_1e^{-kd}\approx0.304+1.696\,kd$. At the typical $k=1/(2t)$ the second part is already 0.21, and the square is nearly three times its limiting value.

Nearer the vacuum the balance changes. In the same film $L$ is 0.092 eV at $d=1.0$ nm and $-0.006$ eV at 1.5 nm, where binding is slightly stronger than in thick oxide. A 2 nm film contains no deep-oxide reference. What can be compared within it is a difference between depths, such as 0.235 eV between 0.5 and 1.5 nm for local silicon. With the finite screening depth of silicon included as well, this difference falls to about 0.20 eV. The reduction at 0.5 nm is then 0.185 eV, still measured from thick oxide.

## 6. Reading the estimate for a real film

The parameters are rough typical values for thermal oxide on silicon, and a 2 nm film is a realistic thin oxide. A real boundary is not sharp: partly oxidized silicon occupies a few tenths of a nanometre, so a site at 0.5 nm lies barely outside it. If the effective boundary is uncertain by 0.1 nm, (2) gives between 0.20 and 0.30 eV. The oxide is also treated as a local continuum at a distance of only a few bond lengths. Giving its valence electrons (16 per SiO$_2$ at 2.2 g cm$^{-3}$, also reflected specularly) the same kind of $\epsilon(q)$ as silicon would lower the 0.195 eV of section 4 to about 0.18 eV. The effect of the atomic structure is not sized here.

Other effects can be compared on the same scale. An oxide field of 1 MV/cm changes the initial potential energy by 0.05 eV over 0.5 nm, with a sign set by the field direction. It is not screening, but it moves the measured level. Free carriers matter far less when silicon is lightly doped. If they respond fully, the potential in silicon decays with $\sqrt{k^2+k_D^2}$ instead of $k$, where $1/k_D$ is the Debye length, so $\epsilon_s=\epsilon_{Si}\sqrt{1+k_D^2/k^2}$. At $10^{16}$ cm$^{-3}$ and 300 K the Debye length is 41 nm, and integrating (1) raises the local result by only 0.002 eV. At $10^{19}$ cm$^{-3}$ the screening length is about 1.4 nm and the rise about 0.04 eV. This figure is rough, because the hole's potential at the silicon surface, about 0.4 V, far exceeds $k_BT/e$ and linear screening does not strictly apply. It is also a fully relaxed energy. The carrier plasmon at this density has a quantum of only about 0.06–0.07 eV, below the phonon energy of section 3, so by the argument given there this response does not move the centroid of the band. At such densities doping matters mainly through the initial-state potential.

The local continuum estimate is therefore 0.24 eV, or $3.8\times10^{-20}$ J. In the specular model, which lets no silicon electrons spill into the oxide, the finite screening depth of silicon lowers it to about 0.2 eV, and the position of the boundary leaves an uncertainty of several hundredths of an electronvolt. The number is one contribution to a core-level shift. Chemical shifts and initial-state potentials must be treated separately before it is compared with a measured spectrum.
